\section*{Kolmogorov–Avrami–Ishibashi Switching: Growth Dimension, Nucleation History and the Time Exponent}

\section{A fractional exponent from circular domains}

A ferroelectric film has 25 nucleation sites per $\mu\mathrm{m}^2$. Each site becomes active at random, at a rate of 0.01 per ns, and then starts a circular domain whose wall moves at 1 nm/ns. In the model below, half the film has switched after 155 ns. At that moment the quantity $-\ln(1-c)$, with $c$ the switched fraction, grows as the power 2.69 of time. If all sites are active at the start, half switching takes 94 ns and the power is 2. The domains are two-dimensional in both cases, so the difference must come from the nucleation history.

\section{The model}

The polarization starts at $-P_r$ everywhere and ends at $+P_r$. If a fraction $c(t)$ has switched, the mean polarization is
\begin{equation}
P(t)=-P_r+2P_r\,c(t).
\end{equation}
Domains grow in $d$ dimensions. For cylinders that pass through a film and spread sideways, $d=2$, and ``volume'' then means film area. The assumptions are as follows.
\begin{enumerate}
\item Nucleation attempts are independent random events (a Poisson process), with rate $I(s)$ per unit volume at time $s$, the same everywhere.
\item A nucleus has zero initial size.
\item A domain born at $(\mathbf x',s)$ occupies $\mathbf x'+v(t-s)S$ at time $t$. The convex shape $S$ contains the origin and is common to all domains, and the speed $v$ is constant.
\item Domains merge on contact, nothing switches back, and the medium is much larger than a domain.
\end{enumerate}
Here $aS$ is the shape $S$ enlarged by the factor $a$, and $S+S'$ is the set of all sums of a vector from $S$ and one from $S'$. Merging does not alter the law of growth. Enlarging a union of domains by $v\,\delta t\,S$ gives the union of the enlarged domains, so the switched region is the union of domains that each grow as if alone. This presumes that wall speed does not depend on wall curvature.

\section{The probability of remaining unswitched}

The point $\mathbf x$ is reached by time $t$ if, for some $s<t$, a nucleus was born at an $\mathbf x'$ with $\mathbf x-\mathbf x'\in v(t-s)S$. For each $s$ these positions fill a volume $C_d[v(t-s)]^d$, where $C_d$ is the volume of $S$. For round domains of unit radius $C_1=2$, $C_2=\pi$ and $C_3=4\pi/3$. Together these positions and times form the past cone of $(\mathbf x,t)$.

Divide the cone into small cells of volume $\delta V$ and duration $\delta s$. A cell is empty with probability $1-I\,\delta V\,\delta s$, and the cells are independent, so the probabilities multiply. Since $\ln(1-\epsilon)\to-\epsilon$ for small $\epsilon$, the logarithm of the product becomes minus the integral of $I$ over the cone:
\begin{equation}
1-c(t)=e^{-X(t)},\qquad
X(t)=C_dv^d\int_0^t I(s)(t-s)^d\,ds .
\label{eq:kai}
\end{equation}
$X$ is the mean number of attempts in the past cone. It is also the total volume, per unit volume, of the domains that all attempts would produce if each grew alone, so it can exceed 1.

\subsection*{Attempts inside switched material}

Equation~\eqref{eq:kai} counts attempts at places that have already switched, where no new domain can form. Let such a phantom attempt occur at $(\mathbf x_2,s_2)$ inside the domain born at $(\mathbf x_1,s_1)$, so that $\mathbf x_2\in\mathbf x_1+v(s_2-s_1)S$. For $\mathbf k_1,\mathbf k_2\in S$ and $a,b\ge0$ with $a+b>0$,
\begin{equation}
a\mathbf k_1+b\mathbf k_2=(a+b)\,\frac{a\mathbf k_1+b\mathbf k_2}{a+b}\in(a+b)S,
\end{equation}
because the fraction is a weighted mean of two points of a convex set. With $a=v(s_2-s_1)$ and $b=v(t-s_2)$, the phantom's domain satisfies
\begin{equation}
\mathbf x_2+v(t-s_2)S\subset\mathbf x_1+v(t-s_1)S .
\end{equation}
It never leaves the domain that covers it, so counting it changes nothing. If the covering domain is itself a phantom, the argument is repeated backwards until a real one is reached.

Zero initial size matters here. If nuclei were born with radius $r_0$, a phantom at the edge of a domain of radius $r_0+v(s_2-s_1)$ would reach out to $2r_0+v(t-s_1)$, while the real domain reaches $r_0+v(t-s_1)$. With continuing nucleation, equation~\eqref{eq:kai} adapted to that radius would then overestimate switching.

\section{Power-law histories}

Let the number of attempts per unit volume up to time $t$ be $Kt^m$. For $m>0$ the rate is $I(s)=mKs^{m-1}$. Substituting $s=ut$ in equation~\eqref{eq:kai} takes $t^{m-1}$ from the rate, $t^d$ from the cone and $t$ from $ds$:
\begin{equation}
X=C_dv^dK\,t^{d+m}\;m\int_0^1u^{m-1}(1-u)^d\,du .
\end{equation}
One integration by parts gives
\begin{equation}
\int_0^1u^{m-1}(1-u)^d\,du=\frac dm\int_0^1u^m(1-u)^{d-1}\,du,
\end{equation}
since the boundary term $u^m(1-u)^d/m$ vanishes at both ends. After $d$ such steps the remaining integral is $\int_0^1u^{m+d-1}du=1/(m+d)$. Therefore
\begin{equation}
X=\left(\frac t{t_0}\right)^{n},\quad n=d+m,\quad
t_0^{-n}=C_dv^dK\,\frac{d!}{(m+1)(m+2)\cdots(m+d)} .
\label{eq:power}
\end{equation}
At $t_0$ the unswitched fraction is $1/e$, and half switching occurs at $t_0(\ln2)^{1/n}$.

Two histories are of special interest.
\begin{itemize}
\item All nuclei present at $t=0$, with density $N$. Then $m=0$, $K=N$, the factorial ratio is 1, and $X=C_dN(vt)^d$, so $n=d$. Counting nuclei in a ball of radius $vt$ gives the same result directly.
\item A constant rate $J$. Then $m=1$, $K=J$, the ratio is $d!/(d+1)!=1/(d+1)$, and $X=C_dJv^dt^{d+1}/(d+1)$, so $n=d+1$.
\end{itemize}
Growth supplies $d$ powers of time and the accumulation of nuclei supplies $m$. The exponent alone does not separate them: $n=2$ may mean discs from initial nuclei or one-dimensional growth with a constant rate.

\section{General histories and bounds}

Without a power law, define the local exponent $n(t)=d\ln X/d\ln t=tX'/X$. When equation~\eqref{eq:kai} is differentiated, the upper limit contributes nothing because $(t-s)^d$ vanishes there, so
\begin{equation}
tX'-dX=d\,C_dv^d\int_0^tI(s)\left[t-(t-s)\right](t-s)^{d-1}ds .
\end{equation}
The bracket equals $s$. Dividing by $X$,
\begin{equation}
n(t)=d+\frac{\int_0^tI(s)\,s\,d\,(t-s)^{d-1}ds}{\int_0^tI(s)(t-s)^dds}\ \ge d .
\label{eq:lower}
\end{equation}
For a smooth rate, write $d(t-s)^{d-1}=-\partial_s(t-s)^d$ in the numerator and integrate by parts. The boundary term $-sI(s)(t-s)^d$ vanishes at both ends, and what remains is $\int(I+sI')(t-s)^dds$. Hence
\begin{equation}
n(t)=d+1+\frac{\int_0^tsI'(s)(t-s)^dds}{\int_0^tI(s)(t-s)^dds}.
\label{eq:upper}
\end{equation}
A rate that never rises has $I'\le0$, so $d\le n\le d+1$. Nuclei present at the start add to $X$ a part with exponent $d$, which respects the same bounds. Without nuclei at the start, a rate that rises up to time $t$ gives $n\ge d+1$.

A delay has a strong effect. If all nuclei appear together at $s_1>0$, then $X\propto(t-s_1)^d$ and $n=d\,t/(t-s_1)$, which is arbitrarily large just after $s_1$. A large measured exponent may therefore reflect an incubation time or a misplaced zero of time.

\section{A finite set of sites}

Return to the film of the first section. Sites lie at random with density $N$, and each is activated at rate $\nu$. A site is still dormant at time $s$ with probability $e^{-\nu s}$, so $I(s)=N\nu e^{-\nu s}$. For discs,
\begin{align}
\int_0^t\nu e^{-\nu s}(t-s)^2ds&=t^2-2\int_0^te^{-\nu s}(t-s)\,ds,\\
\int_0^te^{-\nu s}(t-s)\,ds&=\frac t\nu-\frac{1-e^{-\nu t}}{\nu^2},
\end{align}
each by one integration by parts. Thus
\begin{equation}
X=\pi v^2N\left[t^2-\frac{2t}\nu+\frac{2(1-e^{-\nu t})}{\nu^2}\right],
\label{eq:sites}
\end{equation}
and, writing $B$ for the bracket,
\begin{equation}
n(t)=\frac{2t}{B}\left[t-\frac{1-e^{-\nu t}}\nu\right].
\end{equation}
For $\nu t\ll1$, use $1-e^{-\nu t}=\nu t-\tfrac12\nu^2t^2+\tfrac16\nu^3t^3-\dots$. The terms in $t$ and $t^2$ cancel and $B\to\nu t^3/3$, which is the constant-rate law with $J=N\nu$ and $n=3$. For $\nu t\gg1$, $B\to t^2$ and $n\to2$.

\subsection*{Numbers}

With $v=10^{-3}\,\mu$m/ns and $N=25\,\mu\mathrm m^{-2}$, $\pi v^2N=7.85\times10^{-5}\,\mathrm{ns}^{-2}$.

If all sites are active at the start, $t_0=(7.85\times10^{-5})^{-1/2}=112.8$ ns, and half switching comes at $112.8\sqrt{\ln2}=93.9$ ns.

For activation at $\nu=0.01\,\mathrm{ns}^{-1}$, solving $X=\ln2$ numerically gives $t=155.3$ ns. There $\nu t=1.553$ and $1-e^{-\nu t}=0.788$, so in ns$^2$
\begin{equation}
B\approx24120-31060+15770=8830,\quad
n\approx\frac{2(155.3)(155.3-78.8)}{8830}=2.69 .
\end{equation}
The local exponent is 2.92 at $c=0.01$ (34.7 ns) and 2.49 at $c=0.99$ (322 ns). The late limit $n=2$ is thus not reached while there is still appreciable material to switch. A single straight line on a plot of $\ln X$ against $\ln t$ would return a fractional exponent, although the growth dimension is an integer.

The constant-rate limit, $J=0.25\,\mu\mathrm m^{-2}\mathrm{ns}^{-1}$, has $t_0=(7.85\times10^{-5}\times0.01/3)^{-1/3}=156.3$ ns and half switching at 138.3 ns. This is earlier than 155.3 ns because the limit ignores the using up of sites. The number of domains born shows the same defect. An attempt succeeds if its position is unswitched, and it is independent of earlier attempts, so the density of real domains is
\begin{equation}
N_{\rm born}=\int_0^\infty I(t)e^{-X(t)}dt .
\end{equation}
For constant rate, $u=(t/t_0)^3$ turns this into $Jt_0\Gamma(4/3)=34.9\,\mu\mathrm m^{-2}$, more than the 25 sites available. For activated sites, numerical integration gives $18.9\,\mu\mathrm m^{-2}$; the other 6.1 are overrun while dormant.

\section{The switching current}

The current density due to switching, without the ordinary dielectric charging current, is $j=dP/dt=2P_r\,dc/dt$. For a power law and $x=t/t_0$,
\begin{equation}
j=\frac{2P_r}{t_0}\,n\,x^{n-1}e^{-x^n}.
\end{equation}
Setting the derivative to zero gives $(n-1)x^{n-2}=n\,x^{2n-2}$, hence $x^n=q$ with $q=(n-1)/n$. For $n>1$ the peak is
\begin{equation}
t_{\rm peak}=t_0q^{1/n},\qquad j_{\rm peak}=\frac{2P_r}{t_0}\,n\,q^qe^{-q}.
\end{equation}
For $n=1$ the current falls from the start. With $P_r=60\,\mu\mathrm C/\mathrm{cm}^2$ and initial nuclei, $2P_r/t_0=1063\,\mathrm{A/cm^2}$ and the remaining factor is 0.858, so the peak is $912\,\mathrm{A/cm^2}$ at 79.8 ns.

\section{Exponents below the growth dimension}

By equation~\eqref{eq:lower}, $n<d$ is impossible within the assumptions. A smaller measured value means that one of them fails or that the data are misread, for instance with the zero of time set too late.

\textbf{Changing speed.} If $v$ depends on time alone, the cone argument survives with radius $\int_s^tv\,dt'$. For initial nuclei $X=C_dNr^d$ with $r(t)=\int_0^tv\,dt'$, so
\begin{equation}
n=d\,\frac{t\,v(t)}{r(t)} .
\label{eq:speed}
\end{equation}
A falling speed makes $r>tv(t)$, and therefore $n<d$.

\textbf{A spread of switching times.} Let separate regions each follow a power law $n$ with different $t_0$. With $y=t^n$ and $a=t_0^{-n}$, the apparent exponent is $n\,yL'/L$, where $L(y)=-\ln\langle e^{-ay}\rangle$. The slope $L'=\langle ae^{-ay}\rangle/\langle e^{-ay}\rangle$ is a weighted mean of $a$, and $L''$ is minus the corresponding variance. Since $L(0)=0$ and $L'$ does not increase, $L\ge yL'$, and the apparent exponent is at most $n$. For $n=2$ and a normal distribution of $\ln t_0$ with standard deviation 1, numerical averaging gives 0.92 at the median $t_0$.

\textbf{Finite nuclei.} Initial nuclei of radius $r_0$ have $X=\pi N(r_0+vt)^2$ and $n=2vt/(r_0+vt)$. For $r_0=3$ nm this is 1.95 at $t=112.8$ ns.

\section{The film beside real devices}

The numbers are rough values for an epitaxial lead zirconate titanate capacitor: thickness $h=100$ nm, 5 V (0.5 MV/cm) and an electrode 5 $\mu$m wide. Wall speed and site density vary widely with field and sample, so the times are illustrative. The estimates below take all sites active at the start. A series resistance of 50 $\Omega$ drops 11 mV at the current peak, 0.2\% of the voltage. Nuclei missing outside the electrode lower $c(t_0)$ from 0.632 to 0.624, found by averaging over the electrode numerically. Growth through the film at an assumed 1000 m/s takes 0.1 ns. With a heat capacity of 3 J/(cm$^3$K) and no heat loss, the work $2P_rE$ per volume would warm the film by 20 K. Heat crosses the film in roughly 20 ns (diffusivity 0.005 cm$^2$/s), so the actual rise should be smaller.

Constant speed needs a separate check. Let imperfect screening at the electrodes act as a series layer of thickness divided by permittivity $\lambda$. With displacement $D=\epsilon_0\epsilon_FE+P$ continuous, the voltage is $V=Eh+D\lambda/\epsilon_0$, and
\begin{equation}
E=\frac{V-P\lambda/\epsilon_0}{h+\epsilon_F\lambda}.
\label{eq:field}
\end{equation}
This holds for uniform $P$. In a film with domains it also holds locally, for the field averaged through the thickness, if the domains are much wider than $\epsilon_F\lambda$. For $\epsilon_F=200$ and an assumed $\lambda=0.01$ nm this length is only 2 nm. The field is then about 0.557 MV/cm in unswitched material and 0.424 MV/cm in switched material, far from walls. The approach to these values is slow: in a pattern of equal stripes, with isotropic permittivity, the field at the centre of a switched stripe is 0.435 MV/cm for a width of 20 nm and 0.424 MV/cm for 200 nm. A wall that stays straight through the film is driven by the mean of the two, 0.490 MV/cm, as long as it is nearly flat and far from other walls. For stripes of period 200 nm the wall field stays between 0.493 and 0.487 MV/cm for $0.1\le c\le0.9$. The speed is therefore nearly constant over most of the switching. While a domain is still small, its wall feels a higher field. For an isolated disc and the speed law given below, this lowers $n$ at half switching to about 1.93 and puts half switching near 97 ns.

It is tempting to insert the laterally averaged $P(t)$ in equation~\eqref{eq:field} instead. The field at every wall would then fall from 0.557 to 0.424 MV/cm during switching. With $v\propto e^{-W/E}$, $W=2$ MV/cm and $v=1$ nm/ns at 0.5 MV/cm, numerical integration of $dt=dr/v$ would give half switching at 75.5 ns, against 102 ns for a constant wall field of 0.490 MV/cm ($v=0.92$ nm/ns), and equation~\eqref{eq:speed} would give $n=1.48$. Most of that lowering comes from the averaging, which is not justified for domains this wide.

In a gate stack the effect is larger. A 2 nm SiO$_2$ layer of permittivity 3.9 has $\lambda=0.513$ nm, so $\epsilon_F\lambda=103$ nm is comparable with the domain size, and the field at a wall does depend on $c$. The laterally averaged $P$ gives the average field in the film, but not the field at each wall. With no compensating charge and no voltage drop in the semiconductor, the average film field vanishes at $P=\epsilon_0V/\lambda=8.6\,\mu\mathrm C/\mathrm{cm}^2$, that is, at $c=0.57$. All 5 V would then lie across the oxide on average. Walls may still move at this point, because the field at a wall differs from the average. The average oxide field would be 25 MV/cm, well above its breakdown field of roughly 10 MV/cm. The assumed start is even less realistic: at $P=-P_r$ equation~\eqref{eq:field} gives 1.96 MV/cm in the film, which leaves 73 MV/cm in magnitude across the oxide. A real stack must therefore hold compensating charge, or break into domains, before the voltage is applied. For such a stack, equation~\eqref{eq:kai} with constant $v$ does not apply; the field, the charge in the interlayer and the switched fraction must be solved together.
